**Recovering gate and drain control from swing and DIBL**

The program tests α_G = ln(10) kT/S and α_D = α_G·DIBL, where S is the subthreshold swing and α_G, α_D are the fractions of gate and drain voltage that reach the barrier top. For 75 mV/decade and 80 mV/V at 300 K it prints α_G = 0.7937 and α_D = 0.0635. It puts these into a self-consistent ballistic model with direct k-space integration and asserts that finite differences return the given swing and DIBL. It also asserts the correction for a 50 mV low drain bias, and the swing formula with charging and degeneracy at 10 µA/µm. A finite-difference electrostatic solution is compared with the closed-form barrier minimum, and its three control coefficients are asserted to sum to one. The wave-equation solver is compared with the known transmission of a sech² barrier before it is applied to a rough InP example. There, with the potentials at the two channel ends held fixed and no depletion of the contacts, tunnelling raises the swing to 77.88 mV/decade, and the drain coefficient falls from 0.0850 to 0.0539 between drain biases of 0.05 and 0.7 V.

## Verification by program

```python
# Result under test: in the top-of-barrier transistor model, in subthreshold,
#   alpha_G = ln(10) kT / S   and   alpha_D = alpha_G * DIBL,
# S: gate volts per decade of current; DIBL: minus threshold shift per drain volt.
# E_top = E0 - alpha_G VG - alpha_D VD + charging energy; source Fermi level = 0.
# Energies in eV, lengths in nm, current per width in uA/um (= A/m).
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve
from scipy.special import expit
import mpmath as mp

T = 300.0
kT = sc.k * T / sc.e
swing, dibl = 0.075, 0.080
ideal_swing = np.log(10) * kT
aG = ideal_swing / swing
aD = aG * dibl
rest = 1 - aG - aD

# Rough InP thin-body device parameters
mass, gap = 0.08, 1.34
length, body, eot = 20.0, 5.0, 1.0
v_low, v_high = 0.05, 0.70
j_threshold, E0, source_fermi = 0.1, 0.45, 0.10
hbar_eVs = sc.hbar / sc.e
h2_free = sc.hbar**2 / sc.m_e / sc.e * 1e18    # hbar^2/m_e in eV nm^2
h2m = h2_free / mass
c_gate = 3.9 * sc.epsilon_0 / (eot * 1e-9)
c_total = c_gate / aG

# Direct k-space sums: kx > 0 from source, kx < 0 from drain; spin two
nodes, weights = np.polynomial.legendre.leggauss(60)
k_max = np.sqrt(2 * 40 * kT / h2m)
k = 0.5 * k_max * (nodes + 1)
wk = 0.5 * k_max * weights
kx, ky = np.meshgrid(k, k, indexing="ij")
cell = 2 * np.outer(wk, wk) * 2 / (2 * np.pi)**2
kinetic = h2m * (kx**2 + ky**2) / 2
velocity = h2m * kx / hbar_eVs

def occupations(e_top, vd):
    return expit(-(e_top + kinetic) / kT), expit(-(e_top + kinetic + vd) / kT)

def density(e_top, vd):
    fs, fd = occupations(e_top, vd)
    return np.sum(cell * (fs + fd))             # per nm^2

def current_at(e_top, vd):
    fs, fd = occupations(e_top, vd)
    return sc.e * 1e9 * np.sum(cell * velocity * (fs - fd))

def solve_top(vg, vd, ad):
    def residual(e):
        charging = sc.e * density(e, vd) * 1e18 / c_total
        return e - (E0 - aG * vg - ad * vd + charging)
    return brentq(residual, -0.6, 1.0, xtol=1e-13)

def current(vg, vd, ad):
    return current_at(solve_top(vg, vd, ad), vd)

def gate_for(j, vd, ad):
    return brentq(lambda v: np.log(current(v, vd, ad) / j), 0.0, 0.8, xtol=1e-12)

def local_swing(vg, vd, ad, step=1e-4):
    ratio = current(vg + step, vd, ad) / current(vg - step, vd, ad)
    return 2 * step / np.log10(ratio)

# Closed Boltzmann current against the k-space sum, also at small drain bias
j0 = (sc.e * (sc.k * T)**1.5 * np.sqrt(mass * sc.m_e)
      / (np.sqrt(2) * np.pi**1.5 * sc.hbar**2))
for vd in (v_low, v_high):
    closed = j0 * np.exp(-0.3 / kT) * (1 - np.exp(-vd / kT))
    assert abs(current_at(0.3, vd) / closed - 1) < 1e-4

vt_high = gate_for(j_threshold, v_high, aD)
vt_mid = gate_for(j_threshold, 0.3, aD)
swing_model = local_swing(vt_high, v_high, aD)
dibl_model = (vt_mid - vt_high) / (v_high - 0.3)
assert abs(swing_model - swing) < 1e-4
assert abs(dibl_model - dibl) < 1e-5

# Drain factor when one of the two drain biases is only 50 mV
drain_log = np.log((1 - np.exp(-v_high / kT)) / (1 - np.exp(-v_low / kT)))
aD_pair = aG * dibl - kT * drain_log / (v_high - v_low)
def pair_dibl(ad):
    return (gate_for(j_threshold, v_low, ad)
            - gate_for(j_threshold, v_high, ad)) / (v_high - v_low)
dibl_pair = pair_dibl(aD_pair)
dibl_uncorrected = pair_dibl(aD)
assert abs(dibl_pair - dibl) < 1e-4
assert dibl_uncorrected - dibl > 0.005

# Charging and degeneracy at one hundred times the threshold current
j_upper = 10.0
vg_upper = gate_for(j_upper, v_high, aD)
eta = -solve_top(vg_upper, v_high, aD) / kT
n_half = mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2)
cq_upper = sc.e * n_half / kT * expit(eta)
z = -mp.e**eta
fermi_ratio = float(mp.re(mp.polylog(1.5, z) / mp.polylog(0.5, z)))
swing_upper_formula = swing * (1 + cq_upper / c_total) * fermi_ratio
swing_upper = local_swing(vg_upper, v_high, aD)
assert abs(swing_upper / swing_upper_formula - 1) < 1e-4
dibl_upper = (gate_for(j_upper, 0.3, aD) - vg_upper) / (v_high - 0.3)
assert abs(dibl_upper - dibl) < 1e-4

e_top = kT * np.log(j0 / j_threshold)
n_threshold = n_half * np.exp(-e_top / kT)
cq_ratio = sc.e * n_threshold / kT / c_total
barrier = e_top + source_fermi                 # above source band edge

# Scale-length electrostatics: phi'' = (phi - gate potential)/lambda^2
def potential_min(ps, pd, pg, ell):
    a, b = ps - pg, pd - pg
    product = (b - a * np.exp(-ell)) * (a * np.exp(ell) - b)
    return pg + np.sqrt(product) / np.sinh(ell)

def controls(pg, vd, ell, function=potential_min, h=1e-4):
    base = np.array([0.0, vd, pg])
    result = []
    for i in range(3):
        d = np.zeros(3)
        d[i] = h
        result.append((function(*(base + d), ell)
                       - function(*(base - d), ell)) / (2 * h))
    return np.array(result)                     # source, drain, gate

def grid_min(ps, pd, pg, ell):
    n = 4000
    h = ell / n
    bands = np.ones((3, n - 1))
    bands[1] = -2 - h**2
    rhs = np.full(n - 1, -h**2 * pg)
    rhs[0] -= ps
    rhs[-1] -= pd
    phi = solve_banded((1, 1), bands, rhs)
    i = np.argmin(phi)
    left, mid, right = phi[i - 1:i + 2]
    return mid - (right - left)**2 / (8 * (right - 2 * mid + left))

def match(unknown):
    a, ell = unknown
    return [controls(-a, v_high, ell)[2] - aG,
            -potential_min(0, v_high, -a, ell) - barrier]
(gate_drop, ell), info, flag, message = fsolve(match, [0.40, 4.8], full_output=True)
assert flag == 1 and max(abs(np.array(match([gate_drop, ell])))) < 1e-8
control_high = controls(-gate_drop, v_high, ell)
control_grid = controls(-gate_drop, v_high, ell, grid_min, 1e-3)
assert np.max(abs(control_high - control_grid)) < 1e-4
assert abs(np.sum(control_grid) - 1) < 1e-5
drop_low = brentq(lambda a: -potential_min(0, v_low, -a, ell) - barrier, 0.25, 0.7)
control_low = controls(-drop_low, v_low, ell)
dibl_profile = (gate_drop - drop_low) / (v_high - v_low)
assert control_low[1] > control_high[1]
scale = length / ell
scale_estimate = np.sqrt(12.5 * body * eot / 3.9)

# One-dimensional wave equation on a grid with plane waves in both contacts
def transmission(energy, u, spacing, h2):
    hop = h2 / (2 * spacing**2)
    ks = np.arccos(1 - (energy - u[0]) / (2 * hop))
    kd = np.arccos(1 - (energy - u[-1]) / (2 * hop))
    after, here = np.exp(1j * kd), np.ones_like(energy, dtype=complex)
    for value in u[:0:-1]:
        before = (2 - (energy - value) / hop) * here - after
        after, here = here, before
    incoming = (after - here * np.exp(-1j * ks)) / (2j * np.sin(ks))
    return np.sin(kd) / np.sin(ks) / abs(incoming)**2

width, height = 3.0, 0.3
xs = np.arange(-30, 30.05, 0.1)
test_e = np.array([0.15, 0.25, 0.35])
numeric_t = transmission(test_e, height / np.cosh(xs / width)**2, 0.1, h2m)
q = np.sqrt(2 * test_e / h2m)
s2 = np.sinh(np.pi * q * width)**2
c2 = np.cosh(np.pi / 2 * np.sqrt(8 * height * width**2 / h2m - 1))**2
assert np.max(abs(numeric_t / (s2 / (s2 + c2)) - 1)) < 0.01

x = np.linspace(0, length, 201)
energy = np.linspace(1e-5, barrier + 20 * kT, 1600)
def wave_current(pg, h2):
    y = x / scale
    phi = pg + (-pg * np.sinh(ell - y) + (v_high - pg) * np.sinh(y)) / np.sinh(ell)
    flux = transmission(energy, -phi, x[1] - x[0], h2) * np.exp(-energy / kT)
    total = np.trapezoid(flux, energy) if hasattr(np, "trapezoid") else np.trapz(flux, energy)
    step = energy[1] - energy[0]
    below = np.sum(flux[energy < barrier]) * step
    return total, below / total

def wave_swing(h2, step=0.002):
    up = wave_current(-gate_drop + step, h2)[0]
    down = wave_current(-gate_drop - step, h2)[0]
    return 2 * step / np.log10(up / down)
swing_wave = wave_swing(h2m)
tunnel_share = wave_current(-gate_drop, h2m)[1]
swing_short_wave = wave_swing(h2m / 100)        # heavy mass: classical limit
assert abs(swing_short_wave / swing - 1) < 0.01
assert swing_wave > swing_short_wave
aG_wave = aG * swing_wave / swing               # first-order correction

# Confinement and non-parabolic mass in an infinite well
nonpar = (1 - mass)**2 / gap
def level(n):
    e = h2m * (np.pi * n / body)**2 / 2
    return (-1 + np.sqrt(1 + 4 * nonpar * e)) / (2 * nonpar)
mass_confined = mass * (1 + 2 * nonpar * level(1))
swing_confined = wave_swing(h2_free / mass_confined)
trap_density = rest * c_total / sc.e * 1e-4
band_margin = gap - barrier - v_high
assert band_margin > 0
field_drain = (v_high + gate_drop) / scale / np.tanh(ell) - gate_drop / scale / np.sinh(ell)

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

show("Temperature", T, "K", 0)
show("Thermal energy kT", kT, "eV", 5)
show("Ideal swing", ideal_swing * 1e3, "mV/decade", 2)
show("Given swing", swing * 1e3, "mV/decade", 1)
show("Given DIBL", dibl * 1e3, "mV/V", 1)
show("Gate coefficient alpha_G", aG)
show("Drain coefficient alpha_D", aD)
show("Remaining coefficient", rest)
print(f"InP inputs: mass {mass} m_e, gap {gap} eV, gate length {length} nm")
print(f"Body {body} nm, equivalent oxide {eot} nm, body permittivity 12.5")
print(f"Drain biases {v_low}, {v_high} V; threshold current {j_threshold} uA/um")
print(f"Zero-bias top {E0} eV; source Fermi level above band edge {source_fermi} eV")
show("Current prefactor J0", j0, "uA/um", 2)
show("Barrier top above source Fermi level at threshold", e_top, "eV")
show("Threshold gate voltage at high drain bias", vt_high, "V")
show("Self-consistent swing at threshold", swing_model * 1e3, "mV/decade", 3)
show("Self-consistent DIBL, drain 0.3 to 0.7 V", dibl_model * 1e3, "mV/V", 3)
show("alpha_D if DIBL used 0.05 and 0.7 V", aD_pair)
show("DIBL recomputed with that alpha_D", dibl_pair * 1e3, "mV/V", 3)
show("Same pair with uncorrected alpha_D", dibl_uncorrected * 1e3, "mV/V", 2)
show("Total capacitance, charge at insulator face", c_total * 100, "uF/cm2", 3)
print(f"Quantum/total capacitance at threshold: {cq_ratio:.2e}")
show("Higher test current", j_upper, "uA/um", 1)
show("Swing at higher current, model", swing_upper * 1e3, "mV/decade", 3)
show("Swing at higher current, formula", swing_upper_formula * 1e3, "mV/decade", 3)
show("DIBL at higher current", dibl_upper * 1e3, "mV/V", 3)
show("Barrier above source band edge", barrier, "eV")
show("Fitted electrostatic scale length", scale, "nm", 2)
show("Scale length if potential were uniform across body", scale_estimate, "nm", 2)
show("Profile alpha_D at 0.05 V", control_low[1])
show("Profile alpha_D at 0.7 V", control_high[1])
show("Profile alpha_G at 0.05 V", control_low[2])
show("Profile alpha_G at 0.7 V", control_high[2])
show("Profile alpha_S at 0.7 V", control_high[0])
show("Profile DIBL at fixed barrier", dibl_profile * 1e3, "mV/V", 2)
show("Current share below barrier top", tunnel_share * 100, "%", 1)
show("Swing with tunnelling", swing_wave * 1e3, "mV/decade", 2)
show("Swing in heavy-mass limit", swing_short_wave * 1e3, "mV/decade", 2)
show("Tunnelling-corrected alpha_G, first order", aG_wave)
show("Confined in-plane mass", mass_confined, "m_e", 3)
show("Swing with confined mass", swing_confined * 1e3, "mV/decade", 2)
show("Second subband above first", level(2) - level(1), "eV", 3)
print(f"Trap density equivalent to remainder: {trap_density:.2e} /(cm2 eV)")
show("Band-to-band energy margin at threshold, bulk gap", band_margin, "eV", 3)
show("Drain-end field with fixed end potentials", field_drain * 10, "MV/cm", 2)
show("Swing at 358 K, same alpha_G", swing * 358 / T * 1e3, "mV/decade", 2)
print("checks complete")
```

Running it gives:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Ideal swing: 59.53 mV/decade
Given swing: 75.0 mV/decade
Given DIBL: 80.0 mV/V
Gate coefficient alpha_G: 0.7937
Drain coefficient alpha_D: 0.0635
Remaining coefficient: 0.1428
InP inputs: mass 0.08 m_e, gap 1.34 eV, gate length 20.0 nm
Body 5.0 nm, equivalent oxide 1.0 nm, body permittivity 12.5
Drain biases 0.05, 0.7 V; threshold current 0.1 uA/um
Zero-bias top 0.45 eV; source Fermi level above band edge 0.1 eV
Current prefactor J0: 131.65 uA/um
Barrier top above source Fermi level at threshold: 0.1857 eV
Threshold gate voltage at high drain bias: 0.2770 V
Self-consistent swing at threshold: 75.055 mV/decade
Self-consistent DIBL, drain 0.3 to 0.7 V: 80.001 mV/V
alpha_D if DIBL used 0.05 and 0.7 V: 0.0573
DIBL recomputed with that alpha_D: 80.012 mV/V
Same pair with uncorrected alpha_D: 87.84 mV/V
Total capacitance, charge at insulator face: 4.351 uF/cm2
Quantum/total capacitance at threshold: 4.67e-04
Higher test current: 10.0 uA/um
Swing at higher current, model: 80.440 mV/decade
Swing at higher current, formula: 80.440 mV/decade
DIBL at higher current: 80.001 mV/V
Barrier above source band edge: 0.2857 eV
Fitted electrostatic scale length: 4.19 nm
Scale length if potential were uniform across body: 4.00 nm
Profile alpha_D at 0.05 V: 0.0850
Profile alpha_D at 0.7 V: 0.0539
Profile alpha_G at 0.05 V: 0.8175
Profile alpha_G at 0.7 V: 0.7937
Profile alpha_S at 0.7 V: 0.1525
Profile DIBL at fixed barrier: 81.19 mV/V
Current share below barrier top: 50.0 %
Swing with tunnelling: 77.88 mV/decade
Swing in heavy-mass limit: 74.98 mV/decade
Tunnelling-corrected alpha_G, first order: 0.8241
Confined in-plane mass: 0.097 m_e
Swing with confined mass: 77.15 mV/decade
Second subband above first: 0.387 eV
Trap density equivalent to remainder: 3.88e+12 /(cm2 eV)
Band-to-band energy margin at threshold, bulk gap: 0.354 eV
Drain-end field with fixed end potentials: 2.63 MV/cm
Swing at 358 K, same alpha_G: 89.50 mV/decade
checks complete
```
